Mean-field X2C reproduces the four-component self-consistent field

A relativistic electron is described by a four-component spinor, made of a large and a small component with two spin entries each. The X2C ("exact two-component") transformation is a change of basis that halves the number of coefficients of an electron state. We show that, when built from the converged mean field, it preserves the electron spinor energies and the total energy. We then turn this result into a correction that is assembled atom by atom.

1. Conventions and premises

We use atomic units: energies in hartree (Eₕ), lengths in bohr, and the speed of light c = 137.036. Energies are counted from the electron rest energy, and the constant repulsion between nuclei is left out. A dagger † is the conjugate transpose, tr is the trace and 1 is the unit matrix. Block matrices are written [a, b; c, d], with a semicolon between rows.

(i) The nuclei are fixed, the electrons repel through the Coulomb term 1/r₁₂, and the state is one closed-shell determinant of N spinors (the Dirac–Hartree–Fock model).

(ii) The basis consists of 2n orthonormal functions χ_p, of which n describe the large component and n the small component.

(iii) The self-consistent field (SCF) has converged. Its Fock matrix, defined below, has an upper branch of n eigenvalues (electron states), separated by a gap from a lower branch of n eigenvalues (negative-energy states). The occupied spinors belong to the upper branch.

(iv) The large-component coefficients of the upper branch form an invertible n × n matrix.

2. The four-component problem

The one-electron Dirac matrix is

h = [V_L, cΠ; cΠ†, V_S − 2c²·1].  (1)

Here V_L and V_S are the matrices of the external potential energy V in the large and small functions. The block Π is the matrix of σ·p between the two sets, with σ the Pauli matrices and p the momentum.

The density matrix D is the sum of vv† over the coefficient columns v of the occupied spinors. It produces the mean field

G[D]_pq = Σ_rs {(pq|rs) − (ps|rq)} D_sr,  (2)

where (pq|rs) is the Coulomb integral between the pair densities χ_p†χ_q and χ_r†χ_s. The first term is the direct repulsion and the second is exchange. The energy is

E[D] = tr(hD) + ½ tr(G[D]D).  (3)

G is linear in D. Since (pq|rs) = (rs|pq), it also obeys tr(G[D]D′) = tr(G[D′]D) for any two matrices. Varying D in (3) therefore gives two equal interaction terms, which cancel the factor ½:

δE = tr(F δD), with the Fock matrix F = h + G[D].  (4)

A small unitary rotation of the spinors gives δD = ΛD − DΛ with Λ† = −Λ, so δE = tr{Λ(DF − FD)}. This vanishes for every such Λ if and only if FD = DF. That is the SCF condition: the occupied spinors can be chosen as eigenvectors of the Fock matrix they generate. We call the converged density D₄ and its energy E₄. From here on, G and F without an argument belong to D₄.

3. Building the transformation

Collect the upper-branch eigenvectors in a 2n × n matrix C₊ = [C_L; C_S], so that FC₊ = C₊ε with ε diagonal. By (iv) we can define

X = C_S C_L⁻¹.  (5)

The matrix X maps the large component of any upper-branch state to its small component. Mixing the columns of C₊ by an invertible matrix leaves X unchanged, so X depends on the branch as a whole.

Since C₊ = [1; X]C_L, the columns of [1; X] span the upper branch. The n independent columns of [−X†; 1] are orthogonal to them, because [1, X†][−X†; 1] = −X† + X† = 0. As F is Hermitian, they span the lower branch.

The overlap matrices of these two sets, 1 + X†X and 1 + XX†, are positive definite, so their inverse square roots exist and normalize the sets:

T = [1; X]R, with R = (1 + X†X)^(−1/2),
T₋ = [−X†; 1](1 + XX†)^(−1/2),
U = [T, T₋].  (6)

The columns of U are orthonormal, so U is unitary. For any matrix M, the upper left or ++ block of U†MU is T†MT, which we mark with a tilde. Transforming an operator in this way, along with the spinors, is called picture change.

F maps each branch into itself, so T†FT₋ = 0 and

U†FU = [F̃, 0; 0, T₋†FT₋], with F̃ = h̃ + G̃.  (7)

4. Spinor energies, density and total energy

Define the two-component coefficients C₂ = R⁻¹C_L. Then (5) and (6) give C₊ = TC₂. Because T†T = 1, we have C₂†C₂ = C₊†C₊ = 1, so these spinors are orthonormal. Multiplying FTC₂ = TC₂ε from the left by T† gives

F̃C₂ = C₂ε.  (8)

The n × n matrix F̃ thus has all the upper-branch energies, occupied and unoccupied.

Let D₂ be the density matrix of the occupied columns of C₂. By (iii), each occupied four-component column is T times one of these. Hence

D₄ = TD₂T† = U[D₂, 0; 0, 0]U†.  (9)

The trace is unchanged by cyclic reordering, so tr(MD₄) = tr(T†MT D₂) for any M. Applying this to h and G in (3) gives

E₄ = tr(h̃D₂) + ½ tr(G̃D₂).  (10)

Neither U†hU nor U†GU has to be block diagonal. By (7) their off-diagonal blocks cancel in the sum, and by (9) those blocks meet zeros in each trace.

It remains to show that D₂ is self-consistent. Hold T fixed and let P be any two-component density matrix of N spinors. Inserting TPT† in (3) gives

E[TPT†] = tr(h̃P) + ½ tr(G̃[P]P), with G̃[P] = T†G[TPT†]T.  (11)

The map G̃[P] inherits the linearity and symmetry of (2), so the argument of section 2 gives the Fock matrix h̃ + G̃[P]. At P = D₂ this equals F̃ by (9), and F̃ commutes with D₂ by (8). Thus D₂ solves the two-component SCF problem, with the spinor energies and total energy of the four-component one.

5. The picture-change correction

Let G₂[P] be the untransformed mean field: expression (2) with all four indices restricted to the large-component functions. Define the fixed matrix

ΔG = G̃ − G₂[D₂].  (12)

A calculation that uses the untransformed integrals can then take the Fock matrix

F_mf[P] = h̃ + ΔG + G₂[P].  (13)

By the steps leading to (4), this is the derivative of

E_mf[P] = tr{(h̃ + ΔG)P} + ½ tr(G₂[P]P) − ½ tr(ΔG D₂).  (14)

The last term is a constant. It is needed because ΔG enters the first trace with weight 1, whereas it is part of the interaction, which has weight ½ in (10).

At P = D₂, definition (12) gives F_mf = h̃ + G̃ = F̃ and

E_mf = tr(h̃D₂) + ½ tr{(ΔG + G₂[D₂])D₂} = E₄.

The corrected scheme therefore has the same solution D₂, the same spinor energies and the same total energy. The proof uses h̃ formed with the T that decouples F, the full Fock matrix.

6. The atomic mean-field model

For a system of several atoms, give each atom its own Gaussian basis functions. Orthonormalize the large and small sets separately, each with the inverse square root of its overlap matrix, so that every function keeps an atom label A. The symbol ⊕ places atomic blocks along the diagonal. Three steps define the model.

First, solve each free closed-shell atom, obtaining G_A, ΔG_A, D₄,A and D₂,A.

Second, build T by (5) and (6) from the matrix h + ⊕G_A, where h belongs to the whole system. This matrix is taken to have the gap of (iii) and the property (iv), also as the atoms separate.

Third, solve (13) with ΔG = ⊕ΔG_A. In (14), use the constant −½ Σ_A tr(ΔG_A D₂,A).

Now let all distances between atoms grow without bound, each atom keeping its electrons. Products of Gaussians on different atoms vanish, and Coulomb terms between different atoms fall at least as fast as the inverse distance. In the limit h = ⊕h_A and G[⊕D₄,A] = ⊕G_A, and G₂ splits in the same way.

The density ⊕D₄,A then solves the four-component problem, with energy Σ_A E₄,A. Its Fock matrix is the very matrix used in the second step. That matrix is block diagonal in the atoms, so X = ⊕X_A and T = ⊕T_A. At P = ⊕D₂,A, equations (13) and (14) fall apart into one copy of section 5 for each atom. Under these premises, the atomic mean-field model is exact for separated atoms: it gives their four-component spinor energies and the sum of their total energies.

7. Illustration: a model mercury atom

Take a neutral closed-shell Hg atom with a point nucleus of charge Z = 80. The two 1s electrons are treated self-consistently, so N = 2. The other 78 electrons are modelled as a fixed charge cloud proportional to exp(−γr²), with an assumed γ = 20 bohr⁻². With erf the error function,

V(r) = −Z/r + (Z − 2) erf(√γ r)/r.

The energy E is that of the two 1s electrons in this potential.

The large functions are exp(−ζr²), each with spin up or down, with assumed exponents ζ = 1500 and 12000 bohr⁻², in that order. The small functions are σ·p applied to them. Each function is normalized, and each set is orthonormalized as in section 6. Thus n = 4, and all results below belong to this model.

The operator σ·p turns a Gaussian into a multiple of σ·r times that Gaussian, and (σ·r)² = r². Every pair density is therefore spherical and vanishes between opposite spin labels, and 1/r₁₂ averages to 1/max(r₁, r₂). Each matrix splits into two identical spin blocks, of size 4 × 4 before the transformation and 2 × 2 after it. Within a block, G = 2J − K, where J and K are the direct and exchange sums of (2) over that block. Full traces are twice the block traces.

Iterating the four-component equations to convergence gives a gap of 3.94 × 10⁴ Eₕ between the branches. For one spin block, (5) and (12) give

X = [0.231, 0.0609; −0.0961, 0.570],

ΔG = [−0.450, −1.83; −1.83, −4.34] Eₕ.

The off-diagonal blocks T†hT₋ and T†GT₋ each have the norm 7.44 Eₕ (the root of the sum of squared entries in one spin block), and they cancel as (7) requires.

Two further SCF calculations start from the lowest eigenvector of h̃. One uses (13) and (14) as written, and the other sets ΔG = 0. All entries are in Eₕ.

Scheme | 1s spinor energy | Unoccupied level | Energy E
Four-component | -2871.2279 | 4374.1640 | -5797.2552
Two-component with ΔG | -2871.2279 | 4374.1640 | -5797.2552
Two-component without ΔG | -2868.0542 | 4375.7475 | -5794.0699

The first two rows agree, as section 5 proves. Dropping ΔG shifts the 1s level by 86.4 eV and the energy by 3.1852 Eₕ, or 86.7 eV. By (10) and (12), the part of this energy shift that arises at the unchanged density D₂ is −½ tr(ΔG D₂) = 3.1870 Eₕ. Relaxation of the density contributes the remaining −0.0018 Eₕ.